# The k-mesh needed for a Wannier-Mott exciton in the Bethe-Salpeter equation: verification in Python

```python
# Wannier-Mott exciton and the k-mesh of its Bethe-Salpeter (Wannier) equation.
# Rydberg units: H = -lap/mu - 2/(eps r); a_X = eps/mu bohr, R_X = mu/eps^2 Ry.
# In units a_X, R_X, on a cubic mesh of spacing 2 pi/L (L = N d/a_X, d lattice constant,
# N points per axis), cutoff |k|<=K, and diagonal (k'=k) attraction w0, the claim is
#   E_b = 1 - 2 alpha/L + w0 + 4 pi/L^3 - delta(K) + small,  delta -> 32/(3 pi K^3),
# alpha = simple cubic Madelung constant; envelope A(k) = 8 sqrt(pi)/(1+k^2)^2.
import numpy as np
from numpy import pi
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, sici
from scipy.fft import dctn, next_fast_len

mu, eps, d, tol = 0.06, 13.0, 10.0, 0.01
aX, RX = eps/mu, mu/eps**2
Ry_meV = pc['Rydberg constant times hc in eV'][0]*1e3
bohr_nm = pc['Bohr radius'][0]*1e9

# radial finite differences in raw Rydberg units
h = 1.0
r = h*np.arange(1, 6000)
ev, U = eigh_tridiagonal(2/(mu*h*h) - 2/(eps*r), -np.ones(len(r)-1)/(mu*h*h),
                         select='i', select_range=(0, 0))
p = U[:, 0]**2
assert abs(-ev[0]/RX - 1) < 1e-4
assert abs(r[np.argmax(p)] - aX) <= h
assert abs(p@r/aX - 1.5) < 1e-3 and abs(p@r**2/aX**2 - 3) < 1e-3

# momentum envelope and its weight
A = lambda k: 8*np.sqrt(pi)/(1+k*k)**2
weight = lambda K: 2/pi*(np.arctan(K) + K*(3*K**4+8*K**2-3)/(3*(1+K*K)**3))
for k in (0.3, 1.0, 4.0):
    ft = quad(lambda x: 4*pi*x*np.sin(k*x)/k*np.exp(-x)/np.sqrt(pi), 0, 60, limit=400)[0]
    assert abs(ft/A(k) - 1) < 1e-7
    assert abs(quad(lambda q: q*q*A(q)**2/(2*pi**2), 0, k)[0] - weight(k)) < 1e-10
k_half = np.sqrt(2**0.25 - 1)
assert abs(brentq(lambda k: A(k)**2 - A(0)**2/2, 0, 2) - k_half) < 1e-9
k90 = brentq(lambda K: weight(K) - 0.9, 0.1, 5)

# periodic Coulomb potential minus 1/r for L = 1, by Ewald sums
g = np.arange(-6, 7)
P = np.array(np.meshgrid(g, g, g, indexing='ij')).reshape(3, -1).T.astype(float)
P = P[(P**2).sum(1) > 0]
def phi_regular(x, eta):
    x = np.array(x, float); s = np.linalg.norm(x)
    dist = np.linalg.norm(P - x, axis=1); q2 = 4*pi**2*(P**2).sum(1)
    own = -erf(eta*s)/s if s > 0 else -2*eta/np.sqrt(pi)
    return (own + (erfc(eta*dist)/dist).sum() - pi/eta**2
            + (4*pi/q2*np.exp(-q2/(4*eta**2))*np.cos(2*pi*P@x)).sum())
alpha = -phi_regular((0, 0, 0), 2.0)
assert abs(alpha + phi_regular((0, 0, 0), 3.0)) < 1e-10
for direction in ((1, 0, 0), (1, 1, 1)):
    x = 0.02*np.array(direction)/np.linalg.norm(direction)
    assert abs((phi_regular(x, 2.0) + alpha)/0.02**2/(2*pi/3) - 1) < 2e-3

# sphere average of 8 pi/q^2 (times L); Cartesian midpoint sum has O(step) error
q0 = (6*pi**2)**(1/3)
w_sphere = 4*q0/pi
t = (np.arange(150) + 0.5)*q0/150
qq = t[:, None, None]**2 + t[None, :, None]**2 + t[None, None, :]**2
assert abs(8*(8*pi/qq[qq < q0*q0]).sum()*(q0/150)**3/(2*pi)**3/w_sphere - 1) < 1e-2

# cutoff error without mesh error: sine basis in a large sphere
def cin(x):
    y = np.where(x > 0, x, 1.0)
    return np.where(x > 0, np.euler_gamma + np.log(y) - sici(y)[1], 0.0)
assert abs(quad(lambda x: 2*np.sin(3*pi*x)*np.sin(5*pi*x)/x, 0, 1)[0]
           - float(cin(8*pi) - cin(2*pi))) < 1e-9
def delta(K, R0=25.0):
    n = int(round(K*R0/pi)); R = (n + 0.5)*pi/K
    j = np.arange(1, n+1)
    H = np.diag((j*pi/R)**2) - 2/R*(cin((j[:, None]+j)*pi) - cin(abs(j[:, None]-j)*pi))
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0] + 1
assert abs(delta(12.0, 25.0)/delta(12.0, 35.0) - 1) < 1e-2
c_cut = 2*80**3*delta(80.0, 20.0) - 40**3*delta(40.0, 20.0)   # removes the 1/K correction
assert abs(c_cut/(32/(3*pi)) - 1) < 1e-2

# lowest eigenvalue on the mesh, k'=k omitted; even functions, alias-free cosine transforms
def mesh(L, K):
    M = int(K*L/(2*pi)); n = next_fast_len(2*M+1) + 1
    i = np.arange(n); w1 = np.where(i == 0, 1.0, 2.0)
    q2 = (2*pi/L)**2*(i[:, None, None]**2 + i[None, :, None]**2 + i[None, None, :]**2)
    mask = q2 <= K*K
    mult = (w1[:, None, None]*w1[None, :, None]*w1[None, None, :])[mask]
    sw, k2 = np.sqrt(mult), q2[mask]
    q2[0, 0, 0] = np.inf
    Vr = dctn(-8*pi/(L**3*q2), type=1)/(2*(n-1))**3
    def apply(x):
        c = np.zeros((n, n, n)); c[mask] = x/sw
        return k2*x + sw*dctn(Vr*dctn(c, type=1), type=1)[mask]
    v = sw/(1+k2)**2
    B, HB = [], []
    for _ in range(40):
        for _ in range(2):
            for b in B:
                v = v - (b@v)*b
        v = v/np.linalg.norm(v)
        B.append(v); HB.append(apply(v))
        Bm, Hm = np.array(B), np.array(HB)
        S = Bm@Hm.T
        e, c = eigh((S + S.T)/2)
        x = c[:, 0]@Bm; res = c[:, 0]@Hm - e[0]*x
        if np.linalg.norm(res) < 1e-6:
            return e[0], int(round(mult.sum())), x[0]**2
        v = res/(k2 + 1)
    raise RuntimeError('not converged')

Ls, Ks = 6.0, 4.0
kv = np.vstack([np.zeros((1, 3)), P])*2*pi/Ls
kv = kv[(kv**2).sum(1) <= Ks**2]
D = ((kv[:, None, :] - kv[None, :, :])**2).sum(2); np.fill_diagonal(D, np.inf)
Hd = np.diag((kv**2).sum(1)) - 8*pi/(Ls**3*D)
es, ns, _ = mesh(Ls, Ks)
assert ns == len(kv) and abs(es - eigh(Hd, eigvals_only=True)[0]) < 1e-9
assert abs(eigh(Hd - 0.7*np.eye(ns), eigvals_only=True)[0] - (es - 0.7)) < 1e-9

def overbinding(L, K=12.0):
    # E_b - 1 with w0 = 2 alpha/L, cutoff error removed at the count-equivalent cutoff
    e, npts, w = mesh(L, K)
    return -(e - 2*alpha/L) + delta((6*pi**2*npts)**(1/3)/L) - 1, e, w
table = {L: overbinding(L) for L in (8.0, 10.0, 12.0, 16.0, 20.0)}
for L in (16.0, 20.0):
    assert abs(table[L][0]/(4*pi/L**3) - 1) < 0.05
ratio = [table[L][0]/(4*pi/L**3) for L in (8.0, 10.0, 12.0)]
assert ratio[0] > ratio[1] > ratio[2] > 1          # the excess, mostly image overlap, fades with L
assert abs(table[20.0][2]/(64*pi/20**3) - 1) < 0.03
assert abs(overbinding(12.0, 9.0)[0] - table[12.0][0]) < 1.5e-4

L_mad = brentq(lambda L: overbinding(L)[0] - tol, 10, 14, xtol=2e-3)
L_law = (4*pi/tol)**(1/3)
L_omit = brentq(lambda L: 2*alpha/L - 4*pi/L**3 - tol, 30, 2000)
L_sph = brentq(lambda L: (2*alpha - w_sphere)/L - 4*pi/L**3 - tol, 30, 2000)
assert L_law < L_mad < 1.1*L_law
K1 = brentq(lambda K: delta(K) - tol, 4, 10, xtol=1e-4)
N_mad = int(np.ceil(L_mad*aX/d)); Lm = N_mad*d/aX
e1, n1, _ = mesh(Lm, K1)
Eb_patch = -(e1 - 2*alpha/Lm)
assert abs(n1/((Lm*K1)**3/(6*pi**2)) - 1) < 0.03
assert abs(Eb_patch - (1 + overbinding(Lm)[0] - delta((6*pi**2*n1)**(1/3)/Lm))) < 1e-3
assert abs(Eb_patch - 1) < 0.2*tol                 # accidental cancellation
Lc = 20*d/aX
ec, _, wc = mesh(Lc, 60.0)
assert wc > 0.99 and -ec < 0.2*2*alpha/Lc

print(f"inputs: mu = {mu} m_e, eps = {eps}, d = {d} bohr, tolerance = {tol}")
print(f"a_X = {aX:.2f} bohr = {aX*bohr_nm:.3f} nm; a_X/d = {aX/d:.3f}")
print(f"R_X = {RX:.5e} Ry = {RX*Ry_meV:.3f} meV")
print(f"finite-difference binding = {-ev[0]:.5e} Ry, <r> = {p@r:.1f} bohr")
print(f"1/a_X = {1/aX:.4e} 1/bohr; zone edge pi/d = {pi/d:.4f} 1/bohr = {pi*aX/d:.2f} /a_X")
print(f"half-width of |A|^2 = {k_half:.4f} /a_X; 90% weight radius = {k90:.3f} /a_X")
print(f"weight inside k = 1/a_X: {weight(1.0):.4f}")
print(f"alpha = {alpha:.6f}, 2 alpha = {2*alpha:.4f}")
print(f"q0 L = {q0:.4f}, sphere w0 L = {w_sphere:.4f}, residual = {2*alpha-w_sphere:.4f}")
print(f"cutoff coefficient: 32/(3 pi) = {32/(3*pi):.4f}, sine basis = {c_cut:.4f}")
print(f"delta(K=12/a_X) = {delta(12.0):.5f} R_X")
print("L/a_X | E omitted, K=12 | 2 alpha/L | overbinding | 4 pi/L^3 (all R_X) | weight k=0")
for L, (o, e, w) in table.items():
    print(f"{L:5.1f} | {e:.5f} | {2*alpha/L:.5f} | {o:.5f} | {4*pi/L**3:.5f} | {w:.4f}")
print(f"64 pi/L^3 at L = 20: {64*pi/20**3:.4f}")
print(f"1% mesh from 4 pi/L^3 alone: L = {L_law:.2f} a_X")
for name, L in (("Madelung", L_mad), ("sphere", L_sph), ("omitted", L_omit)):
    N = int(np.ceil(L*aX/d))
    print(f"1% {name}: L = {L:.2f} a_X, N = {N}, N^3 = {float(N)**3:.3e}, "
          f"memory = {16*float(N)**6:.2e} byte")
print(f"Madelung mesh: L = {Lm:.3f} a_X = {N_mad*d:.0f} bohr = {N_mad*d*bohr_nm:.1f} nm")
print(f"spacing = {2*pi/Lm:.4f} /a_X = {2*pi/(N_mad*d):.4e} 1/bohr")
print(f"N = 20: L = {Lc:.4f} a_X, spacing = {2*pi/Lc:.3f} /a_X, K = 60 /a_X, weight k=0 = {wc:.4f}")
print(f"N = 20 binding (R_X): omitted {-ec:.3f}, sphere {-ec+w_sphere/Lc:.3f}, "
      f"Madelung {-ec+2*alpha/Lc:.3f}")
print(f"N = 20 w0 (R_X): sphere {w_sphere/Lc:.3f}, Madelung {2*alpha/Lc:.3f}")
print(f"1% cutoff: K = {K1:.2f} /a_X = {K1/aX:.4f} 1/bohr; asymptotic {(32/(3*pi*tol))**(1/3):.2f} /a_X")
print(f"weight beyond that K = {1-weight(K1):.2e}")
print(f"patch points = {n1}, estimate (LK)^3/(6 pi^2) = {(Lm*K1)**3/(6*pi**2):.0f}")
print(f"patch fraction of zone = {n1/N_mad**3:.2e}, memory = {16.0*n1**2:.2e} byte")
print(f"cubic-cost ratio full/patch = {(N_mad**3/n1)**3:.2e}")
print(f"patch binding (errors cancel) = {Eb_patch:.4f} R_X")
print("checks complete")
```

Printed output:

```
inputs: mu = 0.06 m_e, eps = 13.0, d = 10.0 bohr, tolerance = 0.01
a_X = 216.67 bohr = 11.466 nm; a_X/d = 21.667
R_X = 3.55030e-04 Ry = 4.830 meV
finite-difference binding = 3.55028e-04 Ry, <r> = 325.0 bohr
1/a_X = 4.6154e-03 1/bohr; zone edge pi/d = 0.3142 1/bohr = 68.07 /a_X
half-width of |A|^2 = 0.4350 /a_X; 90% weight radius = 1.474 /a_X
weight inside k = 1/a_X: 0.7122
alpha = 2.837297, 2 alpha = 5.6746
q0 L = 3.8978, sphere w0 L = 4.9628, residual = 0.7118
cutoff coefficient: 32/(3 pi) = 3.3953, sine basis = 3.3981
delta(K=12/a_X) = 0.00177 R_X
L/a_X | E omitted, K=12 | 2 alpha/L | overbinding | 4 pi/L^3 (all R_X) | weight k=0
  8.0 | -0.33744 | 0.70932 | 0.04853 | 0.02454 | 0.4312
 10.0 | -0.44747 | 0.56746 | 0.01671 | 0.01257 | 0.2234
 12.0 | -0.53334 | 0.47288 | 0.00800 | 0.00727 | 0.1250
 16.0 | -0.64667 | 0.35466 | 0.00311 | 0.00307 | 0.0507
 20.0 | -0.71608 | 0.28373 | 0.00158 | 0.00157 | 0.0256
64 pi/L^3 at L = 20: 0.0251
1% mesh from 4 pi/L^3 alone: L = 10.79 a_X
1% Madelung: L = 11.31 a_X, N = 246, N^3 = 1.489e+07, memory = 3.55e+15 byte
1% sphere: L = 70.93 a_X, N = 1537, N^3 = 3.631e+09, memory = 2.11e+20 byte
1% omitted: L = 567.46 a_X, N = 12295, N^3 = 1.859e+12, memory = 5.53e+25 byte
Madelung mesh: L = 11.354 a_X = 2460 bohr = 130.2 nm
spacing = 0.5534 /a_X = 2.5541e-03 1/bohr
N = 20: L = 0.9231 a_X, spacing = 6.807 /a_X, K = 60 /a_X, weight k=0 = 0.9982
N = 20 binding (R_X): omitted 0.096, sphere 5.472, Madelung 6.243
N = 20 w0 (R_X): sphere 5.376, Madelung 6.147
1% cutoff: K = 6.47 /a_X = 0.0299 1/bohr; asymptotic 6.98 /a_X
weight beyond that K = 1.68e-04
patch points = 6667, estimate (LK)^3/(6 pi^2) = 6697
patch fraction of zone = 4.48e-04, memory = 7.11e+08 byte
cubic-cost ratio full/patch = 1.11e+10
patch binding (errors cancel) = 1.0000 R_X
checks complete
```
